# Inverse-square-root edges and the universal nanotube density of states

## Premises and conventions

- Honeycomb sheet, lattice vectors $\mathbf a_1=\tfrac a2(\sqrt3,1)$ and $\mathbf a_2=\tfrac a2(\sqrt3,-1)$, so $|\mathbf a_1|=|\mathbf a_2|=a$.
- One orthonormal orbital per site, site energy 0, nearest-neighbour hopping $-t$ with $t>0$. States are spin degenerate.
- The tube $(n_1,n_2)$ is the sheet rolled along $\mathbf C=n_1\mathbf a_1+n_2\mathbf a_2$, with $n_1,n_2$ non-negative integers, not both zero. Rolling leaves every hopping unchanged.
- The tube is infinitely long, and $|E|\ll t$, so that bands are kept to first order around their crossing points.
- $g(E)$ counts states per unit energy and unit tube length, both spins included.

## Step 1: the Dirac cone

Each cell holds sites A and B. An A site has its three B neighbours in its own cell and in the cells displaced by $-\mathbf a_1$ and $-\mathbf a_2$. With $\alpha=\mathbf k\cdot\mathbf a_1$ and $\beta=\mathbf k\cdot\mathbf a_2$, the Bloch Hamiltonian has zero diagonal and off-diagonal element $-tf$, where
$$f=1+e^{-i\alpha}+e^{-i\beta}.$$
Its eigenvalues are $E=\pm t|f|$, with
$$|f|^2=3+2\cos\alpha+2\cos\beta+2\cos(\alpha-\beta).$$

$f=0$ requires two unit phasors with sum $-1$. Their imaginary parts cancel and their real parts are both $-\tfrac12$. Hence there are two inequivalent zeros:
$$\mathbf K:\ (\alpha,\beta)=\left(\tfrac{2\pi}3,-\tfrac{2\pi}3\right),\qquad \mathbf K'=-\mathbf K .$$
As $|f|$ is continuous, states with $|E|\ll t$ lie near these two points (the valleys).

Put $\mathbf k=\mathbf K+\mathbf q$, $x=\mathbf q\cdot\mathbf a_1$, $y=\mathbf q\cdot\mathbf a_2$. To lowest order,
$$|f|^2=x^2+y^2-xy=\tfrac34a^2|\mathbf q|^2 ,$$
where the last form follows on inserting the components of $\mathbf a_1,\mathbf a_2$. Therefore
$$E=\pm\hbar v|\mathbf q|,\qquad \hbar v=\tfrac{\sqrt3}{2}\,a\,t .$$
The same holds at $\mathbf K'$, because $|f|$ is even in $\mathbf k$.

## Step 2: slicing the cone

**Circumference.** From $\mathbf a_1\cdot\mathbf a_2=a^2/2$,
$$|\mathbf C|=\pi d=a\sqrt{n_1^2+n_1n_2+n_2^2},$$
which defines the diameter $d$.

**Quantisation.** Points $\mathbf r$ and $\mathbf r+\mathbf C$ coincide on the tube, so $e^{i\mathbf k\cdot\mathbf C}=1$. With $\mathbf K\cdot\mathbf C=2\pi(n_1-n_2)/3$ this reads
$$\mathbf q\cdot\mathbf C=2\pi l-\frac{2\pi(n_1-n_2)}3,\qquad l\in\mathbb Z .$$
Write $n_1-n_2=3p+\nu$ with integer $p$ and $\nu\in\{0,1,-1\}$, and set $m=l-p$. The component of $\mathbf q$ along $\mathbf C$ is then
$$q_\perp=\frac{2\pi}{\pi d}\left(m-\frac\nu3\right)=\frac2d\left(m-\frac\nu3\right),\qquad m\in\mathbb Z .$$

**Subbands.** Let $q$ be the component along the axis. Since $|\mathbf q|^2=q_\perp^2+q^2$,
$$E=\pm\sqrt{E_m^2+(\hbar vq)^2},\qquad E_m=\frac{2\hbar v}{d}\left|m-\frac\nu3\right| .$$
At $\mathbf K'$ the sign of $\nu$ is reversed. The replacement $m\to-m$ restores the same set of $E_m$, so both valleys contribute equally.

## Step 3: counting states

**Spacing in $q$.** The lattice vector $(n_1+2n_2)\mathbf a_1-(2n_1+n_2)\mathbf a_2$ is perpendicular to $\mathbf C$. Periodic boundary conditions over a length $L$ that is a multiple of it give axial wavevectors spaced by $2\pi/L$. As $L\to\infty$, each line $m$ carries $dq/2\pi$ states per unit length, per spin and valley.

**One subband.** Take $E>E_m$. The energy is reached at two points,
$$q=\pm\frac{\sqrt{E^2-E_m^2}}{\hbar v},$$
and at both
$$\left|\frac{dE}{dq}\right|=\frac{(\hbar v)^2|q|}{E}=\hbar v\,\frac{\sqrt{E^2-E_m^2}}{E}.$$
Two spins, two valleys and two points give
$$\frac{2\cdot2\cdot2}{2\pi}\left|\frac{dE}{dq}\right|^{-1}=\frac{4}{\pi\hbar v}\frac{E}{\sqrt{E^2-E_m^2}} .$$
The lower branch mirrors the upper one, so $E$ becomes $|E|$.

**Sum.**
$$\boxed{\,g(E)=\frac{4}{\pi\hbar v}\sum_{m:\,E_m<|E|}\frac{|E|}{\sqrt{E^2-E_m^2}}\,}$$
The sum runs over positive, zero and negative $m$.

## Step 4: the edges

Let $|E|=E_m+\delta$ with $E_m>0$ and $\delta\to0^+$. Then $E^2-E_m^2=\delta(2E_m+\delta)$, and the term $m$ behaves as
$$\frac{4}{\pi\hbar v}\sqrt{\frac{E_m}{2\delta}} .$$
This is the one-dimensional van Hove singularity: $dE/dq$ vanishes at the subband edge in proportion to $\sqrt\delta$. Below the edge the term is absent.

The singularity is integrable. The number of states per length between 0 and $E>0$ is
$$N(E)=\frac4{\pi\hbar v}\sum_{E_m<E}\sqrt{E^2-E_m^2},$$
which is finite and continuous.

## Step 5: the universal form

Define
$$\Delta=\frac{2\hbar v}{3d},\qquad z=\frac{|E|}\Delta .$$
Then $E_m=\Delta\,|3m-\nu|$ and
$$\frac{\pi\hbar v}{4}\,g=\sum_{|3m-\nu|<z}\frac{z}{\sqrt{z^2-(3m-\nu)^2}} .$$
The right side contains neither the diameter nor the chiral angle. Replacing $\nu$ by $-\nu$ is undone by $m\to-m$, so two universal curves remain.

**Semiconducting, $\nu=\pm1$.** The integers $3m-\nu$ are those congruent to $-\nu$ modulo 3. For each positive integer $N$ not divisible by 3, one of $N$ and $-N$ is among them. Each such $N$ therefore gives one edge:
$$E_m/\Delta=1,2,4,5,7,\dots$$
For $|E|<\Delta$ the sum is empty, so $g=0$ and the gap is $2\Delta$.

**Metallic, $\nu=0$.** The values are 0 (once) and $3,6,9,\dots$ (twice each, from $\pm m$). The term $m=0$ equals 1 for every $E\ne0$. Hence, extended to $E=0$ by continuity,
$$g=\frac4{\pi\hbar v}\qquad(|E|<3\Delta),$$
a plateau whose height is independent of the diameter. The first singular edges stand in the ratio $3:6$, each with twice the amplitude of a single term.

## Step 6: check against the flat sheet

Hold $E$ fixed and let $d\to\infty$. The spacing of $q_\perp$ values, $2/d$, tends to zero, and the sum in $N(E)$ becomes an integral over $\varepsilon=\hbar vq_\perp$:
$$N\to\frac4{\pi\hbar v}\,\frac d{2\hbar v}\int_{-E}^{E}\sqrt{E^2-\varepsilon^2}\,d\varepsilon=\frac{E^2d}{(\hbar v)^2} .$$
Division by the circumference $\pi d$ gives $E^2/[\pi(\hbar v)^2]$ states per area. Direct counting in the sheet, with two spins and two valleys, gives
$$4\,\frac{\pi(E/\hbar v)^2}{(2\pi)^2}=\frac{E^2}{\pi(\hbar v)^2}.$$
The two agree, which confirms the prefactor.

## Numerical illustration: a model (6,5) tube

Assumed parameters: $t=$ 3 eV and $a=$ 0.25 nm. The results below belong to this model.

**Class.** $n_1-n_2=1$, so $p=0$ and $\nu=1$: semiconducting.

**Scales.**
$$\hbar v=\tfrac{\sqrt3}2at,\qquad d=\frac{a\sqrt{n_1^2+n_1n_2+n_2^2}}{\pi}$$
give $\hbar v=$ 0.650 eV nm and $d=$ 0.759 nm.

**Edges.** The lowest two are

| $m$ | $E_m/\Delta$ | $E_m$ (eV) |
|---|---|---|
| 0 | 1 | 0.570 |
| 1 | 2 | 1.14 |

The gap is $2\Delta=$ 1.14 eV.

**Density of states.** At $E=$ 0.8 eV, between these edges, the term $m=0$ alone contributes:
$$g=\frac4{\pi\hbar v}\frac{E}{\sqrt{E^2-\Delta^2}} .$$
The prefactor is 1.96 states per eV and nm, and $g=$ 2.80 states per eV and nm.

**Check of the linear cone.** On the line $m=0$, $\mathbf k\cdot\mathbf C=6\alpha+5\beta=0$, so $\alpha=5u$ and $\beta=-6u$ with real $u$. The unexpanded band is
$$t|f|=t\sqrt{3+2\cos5u+2\cos6u+2\cos11u}.$$
Near $\mathbf K$, its minimum between $u=\pi/9$ (where $\beta=-2\pi/3$) and $u=2\pi/15$ (where $\alpha=2\pi/3$) is 0.564 eV. This lies below the linear-cone edge $\Delta$ by 1.1 %.